# Avalanche triggering probability for equal, uniform ionisation coefficients: a program that tests the result

```python
"""
Result under test: in a layer 0 < x < W where electrons (moving to +x) and
holes (moving to -x) ionise with the same coefficient alpha, the probability
P that an electron-hole pair triggers an endless avalanche is independent of
x and obeys P = 1 - exp(-a P), a = alpha W. P is zero for a <= 1 and
positive for a > 1.
Pe, Ph : triggering probabilities of a single electron, a single hole
k      : ratio of hole to electron ionisation coefficient
Positions inside the functions are in units of W, coefficients in 1/W.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

rng = np.random.default_rng(12345)


def pair_probability(a):
    """Closed form of the pair triggering probability."""
    if a <= 1:
        return 0.0
    return 1 + lambertw(-a * np.exp(-a)).real / a


def integrate_equations(pe_start, alpha, beta):
    """Integrate the coupled equations from x=0, where Ph=0."""
    def slope(x, y):
        pe, ph = y
        pair = pe + ph - pe * ph
        return [-alpha(x) * (1 - pe) * pair, beta(x) * (1 - ph) * pair]
    return solve_ivp(slope, (0, 1), [pe_start, 0.0], rtol=1e-9,
                     atol=1e-12, dense_output=True)


def exit_value(pe_start, alpha, beta):
    """Pe at x=W; a true solution needs this to be zero."""
    return integrate_equations(pe_start, alpha, beta).y[0, -1]


def shoot(alpha, beta):
    """Nonzero solution of the boundary-value problem."""
    start = brentq(exit_value, 1e-4, 1 - 1e-6, args=(alpha, beta),
                   xtol=1e-11)
    return integrate_equations(start, alpha, beta).sol


def constant(value):
    return lambda x: value


def simulate(a, start, trials, cap):
    """Follow individual carriers; start = list of (position, direction).
    A trial counts as triggered once more than cap carriers are alive.
    Returns triggered fraction and mean number of pairs (first included)."""
    owner = np.repeat(np.arange(trials), len(start))
    pos = np.tile([s[0] for s in start], trials).astype(float)
    way = np.tile([s[1] for s in start], trials).astype(float)
    pairs = np.ones(trials)
    triggered = np.zeros(trials, dtype=bool)
    while owner.size:
        pos = pos + way * rng.exponential(1 / a, pos.size)
        inside = (pos > 0) & (pos < 1)
        owner, pos, way = owner[inside], pos[inside], way[inside]
        pairs += np.bincount(owner, minlength=trials)
        new = np.ones(owner.size)
        owner = np.concatenate([owner, owner, owner])
        pos = np.concatenate([pos, pos, pos])
        way = np.concatenate([way, new, -new])
        triggered |= np.bincount(owner, minlength=trials) > cap
        going = ~triggered[owner]
        owner, pos, way = owner[going], pos[going], way[going]
    return triggered.mean(), pairs.mean()


def dead_space_probability(a, dead, points=801):
    """Pe(0) for equal carriers that cannot ionise over a distance 'dead'
    after birth or after an ionisation, then ionise at rate a."""
    x = np.linspace(0, 1, points)
    h = x[1] - x[0]
    kernel = np.triu(a * h * np.exp(-a * (x[None, :] - x[:, None])))
    kernel[np.diag_indices(points)] *= 0.5
    kernel[:, -1] *= 0.5
    kernel[-1, -1] = 0.0
    escape = np.exp(-a * (1 - x))
    fail = np.zeros(points)
    for _ in range(600):
        active = escape + kernel @ (fail**2 * fail[::-1])
        fail = np.interp(x + dead, x, active)
    return 1 - fail[0]


# ---- Example: rough values for an InP multiplication layer near 225 K ----
width_um = 1.0
prefactor = 2.0e6          # 1/cm
field_scale = 2.4          # MV/cm
width_cm = width_um * 1e-4


def a_of_field(field, scale=field_scale):
    return prefactor * width_cm * np.exp(-scale / field)


field_b = brentq(lambda f: a_of_field(f) - 1, 0.2, 1.0, xtol=1e-13)
volt_b = field_b * 1e6 * width_cm
excess = 0.05
field = field_b * (1 + excess)
a_ex = a_of_field(field)
p_ex = pair_probability(a_ex)

# ---- Tests: closed form against the differential equations ----
xs = np.linspace(0, 1, 21)
ode_error = 0.0
for a in (1.05, a_ex, 2.0, 4.0):
    pe, ph = shoot(constant(a), constant(a))(xs)
    p = pair_probability(a)
    ode_error = max(ode_error,
                    np.max(abs(pe + ph - pe * ph - p)),
                    np.max(abs(pe - (1 - np.exp(-a * p * (1 - xs))))),
                    np.max(abs(ph - (1 - np.exp(-a * p * xs)))))
assert ode_error < 1e-6

# No nonzero solution at or below threshold
for a in (0.5, 0.9, 1.0):
    for start in np.linspace(0.01, 0.99, 25):
        assert exit_value(start, constant(a), constant(a)) > 0


# Threshold located from the differential equations alone
def numerical_threshold(k):
    tiny = 1e-5
    return brentq(lambda a: exit_value(tiny, constant(a),
                                       constant(k * a)) / tiny, 0.3, 2.0)


threshold_equal = numerical_threshold(1.0)
assert abs(threshold_equal - 1) < 1e-4
k_ratio = 1.7
threshold_k = numerical_threshold(k_ratio)
assert abs(threshold_k - np.log(k_ratio) / (k_ratio - 1)) < 1e-4

# Expansion just above threshold
eps = 0.01
p_near = shoot(constant(1 + eps), constant(1 + eps))(0.0)[0]
assert abs(p_near - (2 * eps - 8 / 3 * eps**2)) < 5 * eps**3

# Equal coefficients that vary in space: only the integral matters
varying = lambda x: 3 * 1.8 * x**2
pe, ph = shoot(varying, varying)(xs)
assert np.max(abs(pe + ph - pe * ph - pair_probability(1.8))) < 1e-6

# Generation-by-generation survival selects the largest root
survive = 1.0
for _ in range(2000):
    survive = 1 - np.exp(-a_ex * survive)
ode_start = shoot(constant(a_ex), constant(a_ex))(0.0)[0]
assert abs(survive - ode_start) < 1e-6
survive, generations = 1.0, 10000
for _ in range(generations):
    survive = -np.expm1(-survive)
critical_product = generations * survive
assert abs(critical_product - 2) < 0.02

# Direct ionisations by one pair: Poisson with mean a at any birth place
samples = 100000
for place in (0.1, 0.6):
    gaps_e = rng.exponential(1 / a_ex, (samples, 20)).cumsum(axis=1)
    gaps_h = rng.exponential(1 / a_ex, (samples, 20)).cumsum(axis=1)
    count = (gaps_e < 1 - place).sum(axis=1) + (gaps_h < place).sum(axis=1)
    assert abs(count.mean() - a_ex) < 0.02
    assert abs(count.var() - a_ex) < 0.04
    assert abs((count == 0).mean() - np.exp(-a_ex)) < 0.01

# Carrier-by-carrier simulation, tolerance about 4.5 standard errors
trials = 20000
mc_e, _ = simulate(a_ex, [(0.3, 1)], trials, 150)
mc_h, _ = simulate(a_ex, [(0.3, -1)], trials, 150)
mc_pair1, _ = simulate(a_ex, [(0.3, 1), (0.3, -1)], trials, 150)
mc_pair2, _ = simulate(a_ex, [(0.8, 1), (0.8, -1)], trials, 150)
pe_03 = 1 - np.exp(-a_ex * p_ex * 0.7)
ph_03 = 1 - np.exp(-a_ex * p_ex * 0.3)
for found, expected in ((mc_e, pe_03), (mc_h, ph_03),
                        (mc_pair1, p_ex), (mc_pair2, p_ex)):
    sigma = np.sqrt(expected * (1 - expected) / trials)
    assert abs(found - expected) < 4.5 * sigma
a_low = 0.7
_, mc_gain = simulate(a_low, [(0.3, 1), (0.3, -1)], trials, 10**9)
assert abs(mc_gain - 1 / (1 - a_low)) < 0.17

# Initial slope of P against relative excess bias
slope_formula = 2 * field_scale / field_b
small = 1e-3
slope_found = pair_probability(a_of_field(field_b * (1 + small))) / small
assert abs(slope_found / slope_formula - 1) < 0.01

# ---- Size of neglected effects at 5 % excess bias ----
# Unequal coefficients with the same geometric mean
root_k = np.sqrt(k_ratio)
unequal = shoot(constant(a_ex / root_k), constant(a_ex * root_k))
pe_unequal = unequal(0.0)[0]
ph_unequal = unequal(1.0)[1]

# Dead space
threshold_energy = 2.0     # eV
dead_nm = threshold_energy / (field * 1e6) * 1e7
dead = dead_nm / (width_um * 1e3)
assert abs(dead_space_probability(a_ex, 0.0) - p_ex) < 1e-3
p_dead_fixed = dead_space_probability(a_ex, dead)
p_dead_recal = dead_space_probability(1 / (1 / a_ex - dead), dead)

# Field tilt from background doping, mean field unchanged
doping = 1e15              # 1/cm3
permittivity = 12.5 * const.epsilon_0
tilt = const.e * doping * 1e6 * width_um * 1e-6 / permittivity / 1e8
a_tilt = quad(lambda x: a_of_field(field + tilt * (x - 0.5)), 0, 1)[0]
p_tilt = pair_probability(a_tilt)

# Warming at fixed voltage; breakdown rises by about 0.1 % per kelvin
warming = 10.0             # K
drift = 1e-3               # 1/K
p_warm = pair_probability(a_of_field(field, field_scale
                                     * (1 + drift * warming)))

# Direct band-to-band tunnelling (Kane's two-band rate)
gap_eV, reduced_mass, diameter_um, gate_ns = 1.35, 0.04, 25.0, 1.0
gap = gap_eV * const.e
mass = reduced_mass * const.m_e
force = const.e * field * 1e8
exponent = np.pi * np.sqrt(mass) * gap**1.5 / (2 * const.hbar * force)
rate_density = (force**2 * np.sqrt(mass)
                / (18 * np.pi * const.hbar**2 * np.sqrt(gap))
                * np.exp(-exponent))
volume = np.pi / 4 * (diameter_um * 1e-6)**2 * width_um * 1e-6
tunnel_rate = rate_density * volume

# Space charge: pairs in a narrow spot that cancel the excess field
spot_um = 1.0
spot_area = np.pi / 4 * (spot_um * 1e-6)**2
pairs_screen = permittivity * spot_area * (field - field_b) * 1e8 / const.e
pairs_safe = int(np.ceil(np.log(1e-3) / np.log(1 - p_ex)))

# ---- Output ----
print(f"Layer width W: {width_um:.1f} um")
print(f"Ionisation prefactor A: {prefactor:.1e} 1/cm")
print(f"Ionisation field scale B: {field_scale:.1f} MV/cm")
print(f"Breakdown field: {field_b:.4f} MV/cm")
print(f"Breakdown voltage: {volt_b:.2f} V")
print(f"alpha at breakdown: {1 / width_cm:.3e} 1/cm")
print(f"Threshold alpha*W from equations, k=1: {threshold_equal:.5f}")
print(f"Initial slope dP/d(relative excess bias): {slope_formula:.2f}")
for d in (0.01, 0.02, 0.05, 0.10):
    a = a_of_field(field_b * (1 + d))
    print(f"Excess {100 * d:.0f} %: alpha*W={a:.4f}, "
          f"P={pair_probability(a):.4f}")
print("Following lines: 5 % excess bias")
print(f"Bias: {volt_b * (1 + excess):.2f} V; field: {field:.4f} MV/cm")
print(f"alpha: {a_ex / width_cm:.4e} 1/cm")
for x in (0.0, 0.3, 0.5, 1.0):
    print(f"x/W={x:.1f}: Pe={1 - np.exp(-a_ex * p_ex * (1 - x)):.4f}, "
          f"Ph={1 - np.exp(-a_ex * p_ex * x):.4f}")
print(f"Largest closed-form minus ODE error: {ode_error:.1e}")
print(f"Simulation trials per case: {trials}")
print(f"Simulated Pe, Ph at x/W=0.3: {mc_e:.4f}, {mc_h:.4f}")
print(f"Simulated pair P at x/W=0.3, 0.8: {mc_pair1:.4f}, {mc_pair2:.4f}")
print(f"Mean pairs at alpha*W={a_low}: simulated {mc_gain:.3f}, "
      f"formula {1 / (1 - a_low):.3f}")
print(f"n*P_n at alpha*W=1, n={generations}: {critical_product:.4f}")
print(f"Unequal case, k=beta/alpha: {k_ratio:.1f}")
print(f"  threshold alpha*W: {threshold_k:.4f}")
print(f"  threshold sqrt(alpha*beta)*W: {threshold_k * root_k:.4f}")
print(f"  Pe(0), same geometric mean: {pe_unequal:.4f}")
print(f"  Ph(W), same geometric mean: {ph_unequal:.4f}")
print(f"Ionisation threshold energy: {threshold_energy:.1f} eV")
print(f"Dead space: {dead_nm:.1f} nm")
print(f"  Pe(0), active coefficient fixed: {p_dead_fixed:.4f}")
print(f"  Pe(0), mean ionisation path fixed: {p_dead_recal:.4f}")
print(f"Background doping: {doping:.1e} 1/cm3")
print(f"  field change across layer: {tilt:.4f} MV/cm")
print(f"  integral of alpha: {a_tilt:.4f}; P: {p_tilt:.4f}")
print(f"Breakdown drift assumed: {100 * drift:.1f} %/K")
print(f"  P after warming by {warming:.0f} K: {p_warm:.4f}")
print(f"Gap: {gap_eV:.2f} eV; reduced mass: {reduced_mass:.2f} m_e")
print(f"Device diameter: {diameter_um:.0f} um")
print(f"  tunnelling exponent: {exponent:.1f}")
print(f"  tunnelling pairs: {tunnel_rate:.1e} 1/s")
print(f"  pairs per {gate_ns:.0f} ns gate: {tunnel_rate * gate_ns * 1e-9:.1e}")
print(f"  rate factor for 10 % in exponent: {np.exp(0.1 * exponent):.0f}")
print(f"Pairs to cancel excess field in {spot_um:.0f} um spot: "
      f"{pairs_screen:.0f}")
print(f"Fresh pairs for extinction chance below 0.001: {pairs_safe}")
assert pairs_safe < pairs_screen
print("PASS")
```

Output:

```
Layer width W: 1.0 um
Ionisation prefactor A: 2.0e+06 1/cm
Ionisation field scale B: 2.4 MV/cm
Breakdown field: 0.4530 MV/cm
Breakdown voltage: 45.30 V
alpha at breakdown: 1.000e+04 1/cm
Threshold alpha*W from equations, k=1: 1.00001
Initial slope dP/d(relative excess bias): 10.60
Excess 1 %: alpha*W=1.0539, P=0.1004
Excess 2 %: alpha*W=1.1095, P=0.1906
Excess 5 %: alpha*W=1.2870, P=0.4101
Excess 10 %: alpha*W=1.6188, P=0.6519
Following lines: 5 % excess bias
Bias: 47.56 V; field: 0.4756 MV/cm
alpha: 1.2870e+04 1/cm
x/W=0.0: Pe=0.4101, Ph=0.0000
x/W=0.3: Pe=0.3089, Ph=0.1464
x/W=0.5: Pe=0.2319, Ph=0.2319
x/W=1.0: Pe=0.0000, Ph=0.4101
Largest closed-form minus ODE error: 8.7e-10
Simulation trials per case: 20000
Simulated Pe, Ph at x/W=0.3: 0.3121, 0.1448
Simulated pair P at x/W=0.3, 0.8: 0.4109, 0.4033
Mean pairs at alpha*W=0.7: simulated 3.300, formula 3.333
n*P_n at alpha*W=1, n=10000: 1.9990
Unequal case, k=beta/alpha: 1.7
  threshold alpha*W: 0.7580
  threshold sqrt(alpha*beta)*W: 0.9884
  Pe(0), same geometric mean: 0.3422
  Ph(W), same geometric mean: 0.5093
Ionisation threshold energy: 2.0 eV
Dead space: 42.1 nm
  Pe(0), active coefficient fixed: 0.2371
  Pe(0), mean ionisation path fixed: 0.3286
Background doping: 1.0e+15 1/cm3
  field change across layer: 0.0145 MV/cm
  integral of alpha: 1.2877; P: 0.4108
Breakdown drift assumed: 0.1 %/K
  P after warming by 10 K: 0.3418
Gap: 1.35 eV; reduced mass: 0.04 m_e
Device diameter: 25 um
  tunnelling exponent: 37.5
  tunnelling pairs: 9.3e+05 1/s
  pairs per 1 ns gate: 9.3e-04
  rate factor for 10 % in exponent: 43
Pairs to cancel excess field in 1 um spot: 1229
Fresh pairs for extinction chance below 0.001: 14
PASS
```
